# Spinel and alumina limits on the aluminium chemical potential in ZnO: verification in Python

```python
# Result under test: in equilibrium with ZnO, the ZnAl2O4 ceiling on the
# aluminium potential lies below the Al2O3 ceiling by -h_react/2 at every
# allowed oxygen potential; it is tighter if and only if h_react < 0.
# Symbols: mu_x = chemical potential per atom from the stable element (eV);
# h_zno, h_alumina = formation energies per formula unit (eV);
# h_react = energy of ZnO + Al2O3 -> ZnAl2O4 (eV).
# Independent road: minimize the energy of a phase mixture open to oxygen and
# differentiate the minimum with respect to the Zn and Al contents.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, brentq
from scipy.special import expit

# Atoms (Zn, Al, O) in Zn, Al, O, ZnO, Al2O3, ZnAl2O4; spinel is last.
ATOMS = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                  [1, 0, 1], [0, 2, 3], [1, 2, 4]], dtype=float)


def phase_energies(h_zno, h_alumina, h_react):
    return np.array([0.0, 0.0, 0.0, h_zno, h_alumina,
                     h_zno + h_alumina + h_react])


def mixture_minimum(zn, al, mu_o, energies, with_spinel):
    count = 6 if with_spinel else 5
    cost = energies[:count] - mu_o * ATOMS[:count, 2]
    answer = linprog(cost, A_eq=ATOMS[:count, :2].T, b_eq=[zn, al],
                     bounds=(0, None), method="highs")
    assert answer.success
    return answer.fun


def potentials(mu_o, energies, with_spinel, zn=1.0, al=0.1, step=0.05):
    base = mixture_minimum(zn, al, mu_o, energies, with_spinel)
    more_zn = mixture_minimum(zn + step, al, mu_o, energies, with_spinel)
    more_al = mixture_minimum(zn, al + step, mu_o, energies, with_spinel)
    return (more_zn - base) / step, (more_al - base) / step


def alumina_ceiling(mu_o, h_alumina):
    return (h_alumina - 3 * mu_o) / 2


def spinel_ceiling(mu_o, h_alumina, h_react):
    return (h_alumina + h_react - 3 * mu_o) / 2


TOL = 1e-6  # eV, linear-program accuracy divided by the difference step

# Rough typical energies for the oxides, in eV per formula unit.
h_zno, h_alumina, h_react = -3.6, -17.0, -0.45
energies = phase_energies(h_zno, h_alumina, h_react)
measured_gaps = []
for mu_o in np.linspace(h_zno, 0.0, 13):
    zn_a, al_a = potentials(mu_o, energies, False)
    zn_s, al_s = potentials(mu_o, energies, True)
    assert abs(al_a - alumina_ceiling(mu_o, h_alumina)) < TOL
    assert abs(al_s - spinel_ceiling(mu_o, h_alumina, h_react)) < TOL
    assert abs(zn_a + mu_o - h_zno) < TOL and abs(zn_s - zn_a) < TOL
    supersaturation = zn_a + 2 * al_a + 4 * mu_o - energies[5]
    assert abs(supersaturation + h_react) < 4 * TOL
    measured_gaps.append(al_a - al_s)
measured_gaps = np.array(measured_gaps)
assert np.max(np.abs(measured_gaps + h_react / 2)) < TOL

# Random oxides, both signs of the reaction energy, metallic Al included.
rng = np.random.default_rng(7)
exothermic_cases = endothermic_cases = metal_cases = 0
for _ in range(60):
    hz, ha, hr = rng.uniform([-5, -20, -2], [-1, -2, 2])
    mu_o = rng.uniform(hz, 0)
    trial = phase_energies(hz, ha, hr)
    al_a = potentials(mu_o, trial, False)[1]
    al_s = potentials(mu_o, trial, True)[1]
    line_a = alumina_ceiling(mu_o, ha)
    line_s = spinel_ceiling(mu_o, ha, hr)
    assert abs(al_a - min(0, line_a)) < TOL
    assert abs(al_s - min(0, line_a, line_s)) < TOL
    if hr > 0:
        assert abs(al_s - al_a) < TOL
        endothermic_cases += 1
    elif line_s < 0:
        assert al_s < al_a - TOL
        exothermic_cases += 1
    if min(line_a, line_s) > 0:
        metal_cases += 1
    if ha + hr <= 3 * hz and hr < 0:
        edge = potentials(hz, trial, True)[1]
        assert abs(edge - spinel_ceiling(hz, ha, hr)) < TOL
assert exothermic_cases > 5 and endothermic_cases > 5

# An Al-rich mixture holds spinel and alumina, without ZnO.
mu_o_test = -1.5
zn_c, al_c = potentials(mu_o_test, energies, True, zn=1.0, al=4.0)
assert abs(zn_c + mu_o_test - h_zno - h_react) < TOL
assert abs(al_c - alumina_ceiling(mu_o_test, h_alumina)) < TOL

# Temperature of use: rough entropy slope per O atom, rough reaction entropy.
k_ev = const.k / const.e
temperature = 1000.0
kt = k_ev * temperature
slope_per_o = 1.0e-3
entropy_react = -1.0 * k_ev
g_zno = h_zno + slope_per_o * temperature
g_alumina = h_alumina + 3 * slope_per_o * temperature
g_react = h_react - temperature * entropy_react
hot = phase_energies(g_zno, g_alumina, g_react)
pressure_torr = 1e-6
pressure = pressure_torr * const.torr
mu_o_anneal = 0.5 * kt * np.log(pressure / const.bar)
edges = np.geomspace(pressure, const.bar, 12)
gas_work = sum(quad(lambda p: 0.5 * kt / p, a, b)[0]
               for a, b in zip(edges[:-1], edges[1:]))
assert abs(mu_o_anneal + gas_work) < 1e-7
assert g_zno < mu_o_anneal < 0
hot_a = potentials(mu_o_anneal, hot, False)[1]
hot_s = potentials(mu_o_anneal, hot, True)[1]
assert abs(hot_a - alumina_ceiling(mu_o_anneal, g_alumina)) < TOL
assert abs(hot_s - spinel_ceiling(mu_o_anneal, g_alumina, g_react)) < TOL
hot_gap = hot_a - hot_s
assert abs(hot_gap + g_react / 2) < TOL
balance_temperature = h_react / entropy_react

# Donor content from charge neutrality: n + 2[V_Zn(2-)] = [Al_Zn(+)].
site_density = 4.2e22  # cation sites per cm3, rough
mass_ratio, heavy_mass_ratio = 0.28, 0.35  # electron mass / free mass, rough


def electron_density(eta, mass):
    band = 2 * (mass * const.m_e * const.k * temperature
                / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
    top = np.sqrt(max(eta, 0) + 45)
    integral = quad(lambda t: 2 * t * t * expit(eta - t * t), 0, top,
                    epsabs=0, epsrel=1e-9, limit=200)[0]
    return band * 2 / np.sqrt(np.pi) * integral


def donor_content(donor_energy, mass, vacancy_energy=None):
    # Energies are those with the Fermi level at the conduction-band edge.
    def imbalance(eta):
        negative = electron_density(eta, mass)
        if vacancy_energy is not None:
            negative += 2 * site_density * np.exp(
                -vacancy_energy / kt + 2 * eta)
        donors_log = np.log(site_density) - donor_energy / kt - eta
        return np.log(negative) - donors_log
    eta = brentq(imbalance, -40, 30, xtol=1e-11)
    return site_density * np.exp(-donor_energy / kt - eta), eta


def overstatement(donor_energy, mass, vacancy_energy=None):
    high = donor_content(donor_energy, mass, vacancy_energy)[0]
    low = donor_content(donor_energy + hot_gap, mass, vacancy_energy)[0]
    return high / low


fixed_level = np.exp(hot_gap / kt)
fixed_level_no_entropy = np.exp(-h_react / 2 / kt)
half_power = np.exp(hot_gap / (2 * kt))
two_thirds_power = np.exp(2 * hot_gap / (3 * kt))
assert abs(overstatement(2.0, mass_ratio) / half_power - 1) < 0.01
assert abs(overstatement(1.5, mass_ratio, -0.5) / two_thirds_power - 1) < 0.01
donor_energy = 0.2  # eV, model value at the alumina limit
al_high, eta_high = donor_content(donor_energy, mass_ratio)
al_low, eta_low = donor_content(donor_energy + hot_gap, mass_ratio)
degenerate_ratio = al_high / al_low
heavy_ratio = overstatement(donor_energy, heavy_mass_ratio)
assert 1 < degenerate_ratio < half_power < two_thirds_power < fixed_level

# Further neglected effects on the spinel ceiling.
dilution_shift = -kt * np.log(1 - al_low / site_density) / 2
cell_volume = 66e-30  # m3 per spinel formula unit, rough
pressure_energy = const.atm * cell_volume / const.e
assert dilution_shift < 0.01 * hot_gap
assert pressure_energy < 0.001 * hot_gap


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("Low-temperature limits, rough input energies")
show("ZnO formation energy", h_zno, "eV")
show("Al2O3 formation energy", h_alumina, "eV")
show("Spinel reaction energy", h_react, "eV")
show("ZnAl2O4 formation energy", energies[5], "eV")
for name, mu_o in (("Zn-rich end", h_zno), ("O-rich end", 0.0)):
    show(name + ", mu_O", mu_o, "eV")
    show(name + ", alumina ceiling", potentials(mu_o, energies, False)[1], "eV")
    show(name + ", spinel ceiling", potentials(mu_o, energies, True)[1], "eV")
show("Smallest gap over window", measured_gaps.min(), "eV", ".6f")
show("Largest gap over window", measured_gaps.max(), "eV", ".6f")
show("Spinel-alumina coexistence, mu_Zn+mu_O", zn_c + mu_o_test, "eV")
show("Random exothermic cases, spinel binding", exothermic_cases, "", "d")
show("Random endothermic cases", endothermic_cases, "", "d")
show("Random cases with metallic Al binding", metal_cases, "", "d")
print("At the temperature of use")
show("Temperature", temperature, "K", ".0f")
show("kT", kt, "eV", ".5f")
show("Rough entropy slope per O atom", slope_per_o * 1e3, "meV/K")
show("Rough reaction entropy", entropy_react * 1e3, "meV/K", ".4f")
show("ZnO formation free energy", g_zno, "eV")
show("Al2O3 formation free energy", g_alumina, "eV")
show("Spinel reaction free energy", g_react, "eV")
show("Extrapolated sign-change temperature", balance_temperature, "K", ".0f")
show("Oxygen pressure", pressure_torr, "Torr", ".1e")
show("Anneal mu_O", mu_o_anneal, "eV")
show("Anneal alumina ceiling", hot_a, "eV")
show("Anneal spinel ceiling", hot_s, "eV")
show("Anneal gap", hot_gap, "eV", ".4f")
print("Al content: alumina limit divided by spinel limit")
show("Fixed Fermi level", fixed_level, "", ".2f")
show("Fixed Fermi level, reaction entropy left out",
     fixed_level_no_entropy, "", ".2f")
show("Neutrality, nondegenerate", half_power, "", ".2f")
show("Neutrality, vacancy-compensated", two_thirds_power, "", ".2f")
show("Neutrality, degenerate example", degenerate_ratio, "", ".2f")
show("Same, heavier electron mass", heavy_ratio, "", ".2f")
show("Model donor energy at alumina limit", donor_energy, "eV")
show("Rough cation site density", site_density, "cm^-3", ".2e")
show("Rough electron mass ratio", mass_ratio, "", ".2f")
show("Heavier electron mass ratio", heavy_mass_ratio, "", ".2f")
show("Al content at alumina limit", al_high, "cm^-3", ".2e")
show("Al content at spinel limit", al_low, "cm^-3", ".2e")
show("Fermi level above band edge, alumina limit", eta_high * kt, "eV")
show("Fermi level above band edge, spinel limit", eta_low * kt, "eV")
show("Host-dilution shift of spinel ceiling", dilution_shift * 1e3, "meV")
show("Rough spinel formula volume", cell_volume * 1e27, "nm^3")
show("Pressure energy at 1 atm, upper size", pressure_energy * 1e3, "meV")
print("success")
```

Running it gives:

```
Low-temperature limits, rough input energies
ZnO formation energy: -3.600 eV
Al2O3 formation energy: -17.000 eV
Spinel reaction energy: -0.450 eV
ZnAl2O4 formation energy: -21.050 eV
Zn-rich end, mu_O: -3.600 eV
Zn-rich end, alumina ceiling: -3.100 eV
Zn-rich end, spinel ceiling: -3.325 eV
O-rich end, mu_O: 0.000 eV
O-rich end, alumina ceiling: -8.500 eV
O-rich end, spinel ceiling: -8.725 eV
Smallest gap over window: 0.225000 eV
Largest gap over window: 0.225000 eV
Spinel-alumina coexistence, mu_Zn+mu_O: -4.050 eV
Random exothermic cases, spinel binding: 27
Random endothermic cases: 31
Random cases with metallic Al binding: 6
At the temperature of use
Temperature: 1000 K
kT: 0.08617 eV
Rough entropy slope per O atom: 1.000 meV/K
Rough reaction entropy: -0.0862 meV/K
ZnO formation free energy: -2.600 eV
Al2O3 formation free energy: -14.000 eV
Spinel reaction free energy: -0.364 eV
Extrapolated sign-change temperature: 5222 K
Oxygen pressure: 1.0e-06 Torr
Anneal mu_O: -0.881 eV
Anneal alumina ceiling: -5.679 eV
Anneal spinel ceiling: -5.861 eV
Anneal gap: 0.1819 eV
Al content: alumina limit divided by spinel limit
Fixed Fermi level: 8.26
Fixed Fermi level, reaction entropy left out: 13.61
Neutrality, nondegenerate: 2.87
Neutrality, vacancy-compensated: 4.09
Neutrality, degenerate example: 1.90
Same, heavier electron mass: 1.95
Model donor energy at alumina limit: 0.200 eV
Rough cation site density: 4.20e+22 cm^-3
Rough electron mass ratio: 0.28
Heavier electron mass ratio: 0.35
Al content at alumina limit: 1.24e+20 cm^-3
Al content at spinel limit: 6.51e+19 cm^-3
Fermi level above band edge, alumina limit: 0.302 eV
Fermi level above band edge, spinel limit: 0.176 eV
Host-dilution shift of spinel ceiling: 0.067 meV
Rough spinel formula volume: 0.066 nm^3
Pressure energy at 1 atm, upper size: 0.042 meV
success
```
